# Donor–acceptor pairs as a concentration gauge

An electron on a donor and a hole on an acceptor a distance $r$ away recombine and emit one photon. The photon energy reports $r$, and the decay of the light reports how densely the centres are packed. Seven problems build the gauge and apply it to the green edge emission of CdS. Cover each solution, and answer the **Predict** questions before reading on.

**Premises and conventions**

- Donors are the majority, with concentration $N$, placed at random and independently. Acceptors are so dilute that each one has its own set of donors.
- At $t=0$ a light pulse ends and leaves every donor and every acceptor neutral. Afterwards pairs recombine by photon emission alone, and no carrier is recaptured or moves between centres.
- A pair recombines at the rate $W(r)=W_0e^{-2r/a}$ for all $r>0$, where $a$ is the donor Bohr radius.
- $E_D$ and $E_A$ are positive binding energies, $E_g$ is the gap, $e>0$ is the elementary charge, and $\varepsilon=\varepsilon_0\varepsilon_r$ is the static permittivity, taken as a scalar.
- $Q(t)$ is the mean fraction of acceptors still holding their hole, and $I=-dQ/dt$ is the photon rate per acceptor.

## Problem 1. Which photon does a pair emit?

Find $h\nu(r)$, neglecting any interaction between neutral centres and any energy given to phonons.

**Predict:** do closer pairs emit at higher or lower energy?

**Solution.** Take the ionised centres $D^+$ and $A^-$ at infinite separation as the zero of energy. Creating a free electron and a free hole costs $E_g$, and binding them to the centres returns $E_D+E_A$. The initial state therefore has energy $E_g-E_D-E_A$ at any $r$.

After recombination the centres are $D^+$ and $A^-$ at distance $r$, with energy $-e^2/(4\pi\varepsilon r)$. The photon carries the difference:

$$h\nu(r)=E_g-E_D-E_A+\frac{e^2}{4\pi\varepsilon r}.$$

Closer pairs emit at higher energy, because their final state lies lower.

## Problem 2. How does one acceptor survive among random donors?

Average the survival of a hole over all donor arrangements.

**Predict:** for fixed donor positions, do the rates add or do the lifetimes add?

**Solution.** The recombination channels compete, so the rates add. For donors at distances $r_i$ the survival probability is

$$\exp\Big(-t\sum_i W(r_i)\Big)=\prod_i e^{-W(r_i)t}.$$

Place $M=NV$ donors independently and uniformly in a large sphere of volume $V$ around the acceptor. Each factor then has the mean $1-v/V$, with

$$v(t)=\int_V\left(1-e^{-W(r)t}\right)d^3r .$$

Independence lets the means multiply, which gives $(1-Nv/M)^M$. Since $1-e^{-Wt}\le Wt$ and $W$ has a finite integral over all space, $v$ stays finite as $V\to\infty$. The limit is $e^{-Nv}$, so

$$Q(t)=\exp\left[4\pi N\int_0^\infty\left(e^{-W(r)t}-1\right)r^2\,dr\right].$$

## Problem 3. How many parameters does the curve contain?

Write $Q$ in dimensionless form.

**Predict:** which combinations of $N$, $a$, $W_0$ and $t$ can appear?

**Solution.** Put $x=2r/a$ and $\tau=W_0t$. Then $r^2dr=(a^3/8)\,x^2dx$, and

$$-\ln Q=\frac{\pi}{2}Na^3\,G(\tau),\qquad G(\tau)=\int_0^\infty\left(1-e^{-\tau e^{-x}}\right)x^2\,dx .$$

Only $Na^3$ and $W_0t$ enter. Now integrate by parts and substitute $y=\tau e^{-x}$. With $L=\ln\tau$,

$$G(\tau)=\frac13\int_0^\tau(L-\ln y)^3e^{-y}\,dy .$$

## Problem 4. What happens at long times?

Evaluate $G$ for large $\tau$ and bound the error.

**Predict:** at time $t$, pairs with $Wt>1$ have mostly gone. Which power of $\ln t$ should their volume follow?

**Solution.** The condition $Wt=1$ defines the radius

$$r_t=\frac a2\ln(W_0t).$$

A sphere of this radius holds on average $\frac{4\pi}{3}Nr_t^3=\frac{\pi}{6}Na^3L^3$ donors, which suggests a cube.

To check this, extend the last integral of Problem 3 to infinity. The extended integral is the third derivative at $s=0$ of

$$\int_0^\infty\tau^sy^{-s}e^{-y}dy=\tau^s\,\Gamma(1-s)=\exp\left[us+\frac{\zeta(2)}2s^2+\frac{\zeta(3)}3s^3+\dots\right],\qquad u=L+\gamma,$$

where $\gamma$ is Euler's constant and $\zeta$ the Riemann zeta function. With $\zeta(2)=\pi^2/6$ this derivative is

$$P(u)=u^3+\frac{\pi^2}{2}u+2\zeta(3).$$

The added piece must be taken off again:

$$G(\tau)-\frac{P(u)}3=\frac13\int_\tau^\infty\ln^3\frac y\tau\;e^{-y}dy .$$

This is positive. Setting $y=\tau+s$ and using $\ln(1+s/\tau)\le s/\tau$ bounds it by $2e^{-\tau}/\tau^3$. Hence, up to this error in $G$,

$$-\ln Q\simeq\frac{\pi}{6}Na^3\left[u^3+\frac{\pi^2}{2}u+2\zeta(3)\right],\qquad u=\ln(W_0t)+\gamma .$$

**Predict:** may $u^3$ be shortened to $\ln^3(W_0t)$?

In the exponent, to leading order, yes: the ratio of $-\ln Q$ to $\frac{\pi}{6}Na^3\ln^3(W_0t)$ tends to 1. In $Q$ itself, no. The two exponents differ by a term growing as $\ln^2(W_0t)$, so the ratio of $Q$ to the shortened exponential tends to zero. The gauge below keeps the full cubic.

## Problem 5. What does a detector record?

Find $I(t)$, and express $Q$ through the recorded light.

**Predict:** what fraction of all photons arrives after time $t$?

**Solution.** Differentiating $Q$ gives

$$I=-\frac{dQ}{dt}=\frac{\pi}{2}Na^3W_0\,G'(\tau)\,Q .$$

At the start $G'(0)=\int_0^\infty x^2e^{-x}dx=2$, so $I(0)=\pi Na^3W_0$. At long times $\tau G'(\tau)$ approaches $P'(u)/3=u^2+\pi^2/6$, and

$$tI\simeq\frac{\pi}{2}Na^3\left(u^2+\frac{\pi^2}{6}\right)Q .$$

The quantity $tI/Q$ is minus the slope of $\ln Q$ against $\ln t$. It grows with time, so $Q$ follows no power law.

Since $G$ grows without bound, $Q(\infty)=0$, and

$$\int_t^\infty I\,dt'=Q(t),\qquad\int_0^\infty I\,dt'=1 .$$

The fraction of photons arriving after $t$ is $Q(t)$ itself. A detector with equal efficiency for all the emitted photons yields it without absolute calibration.

## Problem 6. Are two readings enough?

Given $Q_1=Q(t_1)$ and $Q_2=Q(t_2)$ with $t_2>t_1$, find $W_0$ and $Na^3$.

**Predict:** which combination of the readings is free of $Na^3$?

**Solution.** The ratio of logarithms is. With $\kappa=t_2/t_1$ and $\tau_1=W_0t_1$,

$$\rho=\frac{\ln Q_2}{\ln Q_1}=\frac{G(\kappa\tau_1)}{G(\tau_1)} .$$

Could two values of $W_0$ give the same $\rho$? As a function of $L$, $G$ is the convolution of $x^2$ (for $x>0$, and zero otherwise) with $g(v)=1-\exp(-e^v)$. The first function is log-concave. For the second, with $y=e^v$,

$$\frac{d\ln g}{dv}=\frac{y}{e^y-1},$$

which falls as $y$ rises, so $g$ is log-concave too. By Prékopa's theorem their convolution is log-concave, and $\rho$ cannot increase with $\tau_1$.

Nor can $\rho$ stay constant over an interval. That would make $\ln G$ linear in $L$ over a stretch and, since $G$ is analytic in $L$, everywhere, against the cubic growth found above.

For $\tau_1\to0$, $G\simeq2\tau_1$ and $\rho\to\kappa$. For $\tau_1\to\infty$, $\rho\to1$. Every reading with $1<\rho<\kappa$ therefore fixes one value of $W_0$. The concentration follows from

$$N=\frac{-2\ln Q_1}{\pi a^3\,G(W_0t_1)} .$$

## Problem 7. Green edge emission in CdS

Use the compiled gap of 2.482 eV (Abedi 2022) and the compiled static relative permittivity of 8.42 (Rakita 2019, 300 K, direction not given). The model centres have assumed binding energies $E_D$ = 0.03 eV and $E_A$ = 0.17 eV, and the donor is assumed hydrogenic.

Made-up readings: a fraction 0.8 of all photons arrives after $t_1$ = 10⁻⁶ s, and a fraction 0.28 after $t_2$ = 10⁻⁴ s. The absolute count is 10¹⁵ photons per cm³ of crystal.

Find $a$, $W_0$, $N$, the acceptor concentration, and the photon energies of pairs with $r=r_t$ at the two times.

**Predict:** will the later light be bluer or redder?

**Solution.**

*Bohr radius.* Insert $e^{-r/a}$ into the Schrödinger equation of an electron with effective mass $m^*$ in the potential energy $-e^2/(4\pi\varepsilon r)$. The terms in $1/r$ cancel if $\hbar^2/(m^*a)=e^2/(4\pi\varepsilon)$. The remaining constant is $E_D=\hbar^2/(2m^*a^2)$, so

$$a=\frac{e^2}{8\pi\varepsilon E_D}.$$

This gives $a$ = 2.85 nm.

*Rate constant.* The readings give $\rho$ = 5.70, which lies between 1 and $\kappa$ = 100. Replace $G$ by $P/3$ and solve

$$\frac{P(u_1+\ln\kappa)}{P(u_1)}=\rho,\qquad u_1=\ln(W_0t_1)+\gamma .$$

The root is $u_1$ = 5.35, hence $W_0t_1$ = 118 and $W_0$ = 1.18 × 10⁸ s⁻¹. At this $\tau_1$ the error bound $2e^{-\tau_1}/\tau_1^3$ is 5 × 10⁻⁵⁸, against $G$ = 60.7.

*Donor concentration.* The first reading now gives $Na^3$ = 0.00234 and

$N$ = 1.01 × 10¹⁷ cm⁻³.

**Predict:** what would the shortened law $\frac{\pi}{6}Na^3\ln^3(W_0t)$ have given?

Applied to the second reading with the same $W_0$ and $a$, it gives a concentration too high by the factor $P(u_2)/\ln^3(W_0t_2)$ = 1.26, where $u_2=u_1+\ln\kappa$.

*Acceptors and compensation.* $Q$ does not contain the acceptor concentration, but the absolute count does: each acceptor emits one photon. The acceptor concentration is therefore 10¹⁵ cm⁻³, and the compensation ratio $N_A/N_D$ is 0.989 percent. This is also the fraction of donors that have lost their electron when the light has died out.

*Photon energies.* At a given time a pair emits at the mean rate $We^{-Wt}Q(t)$, where $Q(t)$ is the hole's mean survival against all the other donors (Problem 2) and does not depend on the pair's $W$. The derivative of $We^{-Wt}$ with respect to $W$ is $(1-Wt)e^{-Wt}$, so the rate per pair peaks at $Wt=1$, that is, at $r=r_t$. For infinitely distant pairs $h\nu$ = 2.282 eV. The Coulomb term raises this to the values below.

| Time (s) | $r_t$ (nm) | Coulomb term (meV) | $h\nu$ (eV) | Vacuum wavelength (nm) |
|---|---|---|---|---|
| 10⁻⁶ | 6.80 | 25.1 | 2.307 | 537.4 |
| 10⁻⁴ | 13.4 | 12.8 | 2.295 | 540.3 |

With green taken as 500 to 565 nm, both wavelengths are green. From $t_1$ to $t_2$ the emission rate of a pair changes by the factor $e^{-W(t_2-t_1)}Q_2/Q_1$, which is smaller for closer pairs. The later light therefore comes with greater weight from distant pairs and is redder. For pairs with $r=r_t$ the photon energy falls by 12.3 meV between the two times.

**Predict:** if the assumed $E_D$ were a tenth larger, what would change in $W_0$ and $N$?

$W_0$ would not change, since $\rho$ contains no $a$. The readings fix $Na^3$, and $a\propto1/(\varepsilon_rE_D)$, so $N\propto(\varepsilon_rE_D)^3$. The inferred donor concentration would rise by the factor 1.331. The decay measures $Na^3$; the donor radius turns it into a concentration.